## Melting of a small particle: a model with two branches

Let a free particle of a one-component metal have fixed mass $M$ and be either a solid sphere ($i=s$) or a liquid sphere ($i=l$), at zero external pressure. Both phases are incompressible, with constant densities $\rho_i$ and constant, isotropic surface free energies $\gamma_i$. The bulk free energies per mass $g_i(T)$ differ by

$$g_l-g_s=L\left(1-\frac{T}{T_0}\right),$$

where $T_0$ is the bulk melting point and $L$ the constant latent heat per mass.

### Closed form

A sphere of mass $M$ has area $(36\pi)^{1/3}(M/\rho_i)^{2/3}$, so the two branches are

$$F_i=Mg_i+a_iM^{2/3},\qquad a_i=(36\pi)^{1/3}\gamma_i\rho_i^{-2/3}.$$

The chemical potential per mass is the derivative

$$\mu_i=\frac{\partial F_i}{\partial M}=g_i+\frac23\,a_iM^{-1/3}.$$

Let $r$ be the radius of the solid sphere, $M=\frac43\pi\rho_s r^3$. Then

$$(a_s-a_l)M^{-1/3}=\frac{3L\lambda}{r},\qquad \lambda=\frac{1}{\rho_sL}\left[\gamma_s-\gamma_l\left(\frac{\rho_s}{\rho_l}\right)^{2/3}\right].$$

Two criteria give two temperatures:

- $\mu_s=\mu_l$: solid and liquid spheres of equal mass are in equilibrium with the same vapour, and $1-T_\mu/T_0=2\lambda/r$.
- $F_s=F_l$: the whole particle changes phase at fixed mass without a change of free energy, and $1-T_F/T_0=3\lambda/r$.

The ratio $2/3$ of the two depressions is the exponent of $M$ in the surface term.

### Numbers

Take a model metal with assumed parameters $T_0=$ 1300 K, $L=$ 60 J/g, $\rho_s=$ 18 g/cm³, $\rho_l=$ 17 g/cm³, $\gamma_s=$ 1.4 J/m² and $\gamma_l=$ 1.1 J/m². They give $\lambda=$ 0.238 nm. Since $\lambda>0$, melting is depressed.

| $r$ (nm) | $T_\mu$ (K) | $T_F$ (K) |
|---|---|---|
| 2 | 990 | 835 |
| 5 | 1176 | 1114 |
| 10 | 1238 | 1207 |

Between $T_F$ and $T_\mu$ the criteria disagree. For $r=$ 2 nm at 900 K, $(F_l-F_s)/M=$ −2.98 J/g, whereas $\mu_l-\mu_s=$ 4.17 J/g. The liquid particle has the lower total free energy, but the solid one has the lower chemical potential.

### Comparison with the general statement

For an incompressible phase, $d\mu_i=-s_i\,dT+dP_i/\rho_i$, with $s_i$ the entropy per mass. The Laplace pressure in a sphere is $P_i=2\gamma_i/r_i$. Integrating from bulk coexistence at $T_0$ and zero pressure, and setting $\mu_s=\mu_l$, gives

$$\int_{T_\mu}^{T_0}(s_l-s_s)\,dT=\frac{2\gamma_s}{\rho_sr_s}-\frac{2\gamma_l}{\rho_lr_l}.$$

Equal masses require $r_l=r_s(\rho_s/\rho_l)^{1/3}$, so with $r_s=r$ the right side is $2L\lambda/r$. The model has $s_l-s_s=L/T_0$, which makes the left side $L(1-T_\mu/T_0)$. This is Pawlow's formula,

$$1-\frac{T_\mu}{T_0}=\frac{2}{\rho_sLr}\left[\gamma_s-\gamma_l\left(\frac{\rho_s}{\rho_l}\right)^{2/3}\right],$$

and it agrees with the closed form of the model.

### Free film

Let a film of thickness $h$ have two faces of fixed area $S$, a common density $\rho$ in both phases, and edges whose area is neglected. Then $F_i=Mg_i+2S\gamma_i$ with $M=\rho hS$, and $F_s=F_l$ gives

$$1-\frac{T_F}{T_0}=\frac{2(\gamma_s-\gamma_l)}{\rho Lh}.$$

With $\rho=\rho_s$ and $h=$ 5 nm, the model metal has $T_F=$ 1156 K. The factor 2 here counts faces. At fixed $S$ the surface term does not depend on $M$, so $\mu_s=\mu_l$ would give $T_0$ itself.